**Centre-to-surface voltage of a fully depleted double-gate film**

The program tests the parabola φ(x) − φ_s = (2πN/κ)(t²/4 − x²) and its height Δ₀ = πNt²/(2κ), in atomic units. Here N is the donor density, κ the relative permittivity, t the thickness, x the distance from the centre and φ_s the surface potential. It asserts that the height agrees with a direct Coulomb sum over charged discs, and that the profile and surface field agree with a Poisson solution that keeps the electrons with Fermi–Dirac statistics. It also asserts the fourfold growth from 10 to 20 nm, the independence from gate bias, the result for unequal surfaces, the error bound set by the centre electron density, and saturation in a thick film. Further assertions compare the random-donor spread with sampled donor counts and the end-effect formula with a two-dimensional Laplace solution. For a 20 nm InP fin with 2×10¹⁸ donors per cm³, the output gives a voltage of 0.145 eV per elementary charge and a surface field of 0.29 MV/cm. With the surface held 0.40 eV below neutrality, the square law fails visibly at 30 nm, and the voltage is close to 0.40 eV at 60 nm.

## Verification by program

```python
"""Fully depleted, uniformly doped symmetric film between two equal gates.

Result under test (atomic units): with donor density N, relative permittivity
kappa, thickness t and both surfaces at the same potential,
    phi(x) - phi_surface = (2 pi N / kappa) (t^2/4 - x^2),
    centre-to-surface rise = pi N t^2 / (2 kappa),
valid while mobile carriers are negligible. x is measured from the centre.
'depth' is how far the surface potential lies below the potential at which
the film would be neutral. Working units: nm, eV (or V), nm^-3.
The independent solver keeps the electrons, with Fermi-Dirac statistics.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Inputs: rough typical values for InP and round device parameters
kappa = 12.5
gap = 1.34
mass_e = 0.08
mass_h = 0.6
breakdown_field = 0.5      # MV/cm, rough
temperature = 300.0
donors = 2.0e-3            # nm^-3
thickness = 20.0
gate_length = 100.0
fin_height = 100.0
depth = 0.40

kT = sc.k * temperature / sc.e
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]
hbar2_over_m = sc.hbar**2 / sc.m_e / sc.e * 1e18      # eV nm^2
curvature = sc.e * donors * 1e27 / (sc.epsilon_0 * kappa) * 1e-18  # V/nm^2


def parabola(x, t):
    """Derived profile, evaluated in atomic units and returned in eV."""
    n_au, x_au, t_au = donors * bohr**3, x / bohr, t / bohr
    return 2 * np.pi * n_au / kappa * (t_au**2 / 4 - x_au**2) * hartree


def rise_formula(t):
    """Derived centre-to-surface rise in eV."""
    return np.pi * donors * bohr**3 * (t / bohr)**2 / (2 * kappa) * hartree


def band_density(mass):
    """Effective density of states of a parabolic band, nm^-3."""
    return 2 * (mass * kT / (2 * np.pi * hbar2_over_m))**1.5


# Fermi-Dirac integral of order 1/2, normalised to exp(eta) at low density
eta_grid = np.arange(-40.0, 60.01, 0.25)
u = np.linspace(0.0, 14.0, 4001)
integrand = u**2 * expit(eta_grid[:, None] - u**2)
fermi_values = 4 / np.sqrt(np.pi) * integrand.sum(axis=1) * (u[1] - u[0])
log_fermi = CubicSpline(eta_grid, np.log(fermi_values))
log_fermi_slope = log_fermi.derivative()
assert abs(log_fermi(-12.0) + 12.0) < 1e-4
density_c = band_density(mass_e)
eta_neutral = brentq(lambda y: log_fermi(y) - np.log(donors / density_c),
                     -20, 20)


def second_difference(m, h):
    """Banded matrix of d^2/dx^2 on m interior points."""
    bands = np.ones((3, m)) / h**2
    bands[1] *= -2
    return bands


def solve_film(t, surface_depth, right=0.0, intervals=800):
    """Nonlinear Poisson equation; left surface 0, right surface 'right'.
    Returns x, potential, and electron density divided by donor density."""
    x = np.linspace(-t / 2, t / 2, intervals + 1)
    h = x[1] - x[0]
    v = np.linspace(0.0, right, intervals + 1)
    eta_surface = eta_neutral - surface_depth / kT
    for _ in range(200):
        eta = eta_surface + v / kT
        ratio = density_c / donors * np.exp(log_fermi(eta))
        residual = (v[2:] - 2 * v[1:-1] + v[:-2]) / h**2
        residual = residual + curvature * (1 - ratio[1:-1])
        jacobian = second_difference(intervals - 1, h)
        slope = ratio * log_fermi_slope(eta) / kT
        jacobian[1] -= curvature * slope[1:-1]
        step = solve_banded((1, 1), jacobian, -residual)
        v[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    ratio = density_c / donors * np.exp(log_fermi(eta_surface + v / kT))
    return x, v, ratio


rise = rise_formula(thickness)
half = thickness / 2

# Coulomb's law: add up uniformly charged discs of very large radius
radius = 1e6
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * kappa) * 1e9   # V nm


def disc(z):
    return np.sqrt(z * z + radius**2) - abs(z)


disc_sum = quad(lambda z: disc(z) - disc(z - half), -half, half,
                points=[0.0])[0]
rise_coulomb = 2 * np.pi * coulomb * donors * disc_sum
assert abs(rise_coulomb / rise - 1) < 1e-4

# Profile and surface field against the solution that keeps the electrons
x, v, ratio = solve_film(thickness, depth)
middle = len(x) // 2
assert np.max(np.abs(v - parabola(x, thickness))) < 2e-3 * rise
field_formula = (2 * np.pi * donors * bohr**3 * thickness / bohr / kappa
                 * hartree / bohr)                         # V/nm
field_solver = np.gradient(v, x, edge_order=2)[0]
assert abs(field_solver / field_formula - 1) < 2e-3

# Gate independence and unequal surfaces
v_deeper = solve_film(thickness, depth + 0.1)[1]
assert abs(v_deeper[middle] / rise - 1) < 2e-3
tilt = -0.05
v_tilted = solve_film(thickness, depth, right=tilt)[1]
rise_tilted = v_tilted[middle] - tilt / 2
assert abs(rise_tilted / rise - 1) < 2e-3

# Thickness dependence, error bound, and saturation in thick films
table = []
for t in (5.0, 10.0, 20.0, 30.0, 40.0, 60.0):
    _, v_t, ratio_t = solve_film(t, depth)
    solved, centre_ratio = v_t[len(v_t) // 2], ratio_t[len(v_t) // 2]
    ideal = rise_formula(t)
    assert (1 - centre_ratio) * ideal - 1e-7 <= solved <= ideal + 1e-7
    table.append((t, ideal, solved, centre_ratio))
growth = table[2][2] / table[1][2]
assert abs(growth - 4) < 0.01
assert abs(table[-1][2] / depth - 1) < 0.01
assert table[-1][1] > 2 * table[-1][2]
limit_thickness = np.sqrt(2 * kappa * depth / hartree
                          / (np.pi * donors * bohr**3)) * bohr

# Random dopants: Poisson counts in thin layers, potential from each sample
area = gate_length * fin_height
dopant_count = donors * area * thickness
spread_formula = np.sqrt(4 / (3 * dopant_count))
rng = np.random.default_rng(7)
layers, samples = 200, 10000
h = thickness / layers
counts = rng.poisson(donors * area * h, size=(layers - 1, samples))
source = -curvature * counts / (donors * area * h)
v_random = solve_banded((1, 1), second_difference(layers - 1, h), source)
centre_random = v_random[layers // 2 - 1]
spread_sampled = centre_random.std() / centre_random.mean()
assert abs(spread_sampled / spread_formula - 1) < 0.04  # sampling noise
assert abs(centre_random.mean() / rise - 1) < 0.01


# End effect: unit disturbance at both ends, zero at both gated surfaces
def end_shift(length_over_thickness):
    return 4 / np.pi / np.cosh(np.pi * length_over_thickness / 2)


n_across, n_along = 40, 80


def chain(n):
    return diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(n - 1, n - 1))


laplace = (kron(chain(n_along), identity(n_across - 1))
           + kron(identity(n_along - 1), chain(n_across))).tocsc()
rhs = np.zeros((n_along - 1, n_across - 1))
rhs[0] = rhs[-1] = -1.0
field_2d = spsolve(laplace, rhs.ravel()).reshape(rhs.shape)
end_solved = field_2d[n_along // 2 - 1, n_across // 2 - 1]
assert abs(end_solved / end_shift(n_along / n_across) - 1) < 0.01
end_total = end_shift(gate_length / thickness) + end_shift(
    fin_height / thickness)

# Confinement of the few remaining electrons, hard walls at the surfaces
dx = x[1] - x[0]
kinetic = hbar2_over_m / (2 * mass_e * dx**2)
levels = eigh_tridiagonal(2 * kinetic - v[1:-1],
                          -kinetic * np.ones(len(x) - 3),
                          eigvals_only=True, select="i",
                          select_range=(0, 19))
eta_surface = eta_neutral - depth / kT
sheet_quantum = (mass_e * kT / (np.pi * hbar2_over_m)
                 * np.log1p(np.exp(eta_surface - levels / kT)).sum())
fraction_quantum = sheet_quantum / (donors * thickness)
fraction_classical = np.sum(ratio[1:] + ratio[:-1]) / 2 * dx / thickness
assert fraction_quantum < fraction_classical
level_shift = levels[0] + v[middle]

# Other neglected effects
eta_centre = eta_surface + v[middle] / kT
binding = hartree / 2 * mass_e / kappa**2
neutral_donors = 1 / (1 + 0.5 * np.exp(-eta_centre - binding / kT))
holes = band_density(mass_h) * np.exp(-gap / kT - eta_surface) * 1e21
assert neutral_donors < 0.01 and holes < 1e-6 * donors * 1e21
assert rise < gap and field_formula * 10 < breakdown_field
wider = rise_formula(thickness + 1.0) - rise

print(f"InP relative permittivity (rough): {kappa:.1f}")
print(f"InP gap (rough): {gap:.2f} eV")
print(f"electron mass (rough): {mass_e:.2f} free masses")
print(f"hole mass (rough): {mass_h:.2f} free masses")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"donor density: {donors * 1e21:.2e} cm^-3")
print(f"film thickness: {thickness:.1f} nm")
print(f"gate length: {gate_length:.0f} nm; height: {fin_height:.0f} nm")
print(f"surface depth below neutrality V0: {depth:.2f} eV")
print(f"centre-to-surface rise, formula: {rise:.5f} eV")
print(f"same rise in atomic units: {rise / hartree:.6f} hartree")
print(f"rise from Coulomb disc sum: {rise_coulomb:.5f} eV")
print(f"rise with electrons kept: {v[middle]:.5f} eV")
print(f"rise with V0 deeper by 0.1 eV: {v_deeper[middle]:.5f} eV")
print(f"surface difference in tilted test: {abs(tilt):.2f} eV")
print(f"centre minus mean surface, tilted: {rise_tilted:.5f} eV")
print(f"height at x = 5 nm, formula: {parabola(5.0, thickness):.5f} eV")
print(f"height at x = 5 nm, solver: {np.interp(5.0, x, v):.5f} eV")
print(f"surface field, formula: {field_formula * 10:.4f} MV/cm")
print(f"surface field, solver: {field_solver * 10:.4f} MV/cm")
print("t (nm) | parabola (eV) | solved (eV) | centre n/N")
for t, ideal, solved, centre_ratio in table:
    print(f"{t:5.0f} | {ideal:.5f} | {solved:.5f} | {centre_ratio:.2e}")
print(f"solved rise ratio, 20 nm to 10 nm: {growth:.4f}")
print(f"thickness where parabola reaches V0: {limit_thickness:.2f} nm")
print(f"mean dopant number under gate: {dopant_count:.0f}")
print(f"random-dopant spread, formula: {100 * spread_formula:.2f} %")
print(f"random-dopant spread, sampled: {100 * spread_sampled:.2f} %")
print(f"random-dopant spread of rise: {spread_formula * rise:.5f} eV")
print(f"change of rise for 1 nm more thickness: {wider:.5f} eV")
print(f"end effect bound, 1 eV on all ends: {end_total:.5f} eV")
print(f"end test, length 2t, solved: {end_solved:.5f} per unit")
print(f"end test, length 2t, formula: {end_shift(2.0):.5f} per unit")
print(f"lowest level above centre band edge: {level_shift:.5f} eV")
print(f"electron/donor sheet ratio, classical: {fraction_classical:.2e}")
print(f"electron/donor sheet ratio, quantum: {fraction_quantum:.2e}")
print(f"hydrogen-like donor binding: {binding:.5f} eV")
print(f"un-ionised donors at centre: {100 * neutral_donors:.3f} %")
print(f"hole density at surface: {holes:.1e} cm^-3")
print(f"breakdown field (rough): {breakdown_field:.1f} MV/cm")
print("all assertions hold")
```

Printed output:

```
InP relative permittivity (rough): 12.5
InP gap (rough): 1.34 eV
electron mass (rough): 0.08 free masses
hole mass (rough): 0.60 free masses
temperature: 300 K; kT: 0.02585 eV
donor density: 2.00e+18 cm^-3
film thickness: 20.0 nm
gate length: 100 nm; height: 100 nm
surface depth below neutrality V0: 0.40 eV
centre-to-surface rise, formula: 0.14476 eV
same rise in atomic units: 0.005320 hartree
rise from Coulomb disc sum: 0.14476 eV
rise with electrons kept: 0.14475 eV
rise with V0 deeper by 0.1 eV: 0.14476 eV
surface difference in tilted test: 0.05 eV
centre minus mean surface, tilted: 0.14476 eV
height at x = 5 nm, formula: 0.10857 eV
height at x = 5 nm, solver: 0.10856 eV
surface field, formula: 0.2895 MV/cm
surface field, solver: 0.2895 MV/cm
t (nm) | parabola (eV) | solved (eV) | centre n/N
    5 | 0.00905 | 0.00905 | 8.89e-07
   10 | 0.03619 | 0.03619 | 2.54e-06
   20 | 0.14476 | 0.14475 | 1.69e-04
   30 | 0.32571 | 0.31173 | 9.60e-02
   40 | 0.57904 | 0.37773 | 6.40e-01
   60 | 1.30285 | 0.39785 | 9.62e-01
solved rise ratio, 20 nm to 10 nm: 3.9996
thickness where parabola reaches V0: 33.25 nm
mean dopant number under gate: 400
random-dopant spread, formula: 5.77 %
random-dopant spread, sampled: 5.82 %
random-dopant spread of rise: 0.00836 eV
change of rise for 1 nm more thickness: 0.01484 eV
end effect bound, 1 eV on all ends: 0.00198 eV
end test, length 2t, solved: 0.10989 per unit
end test, length 2t, formula: 0.10984 per unit
lowest level above centre band edge: 0.02676 eV
electron/donor sheet ratio, classical: 6.33e-05
electron/donor sheet ratio, quantum: 5.12e-05
hydrogen-like donor binding: 0.00697 eV
un-ionised donors at centre: 0.156 %
hole density at surface: 1.6e+02 cm^-3
breakdown field (rough): 0.5 MV/cm
all assertions hold
```
